# Interface states and neutrality level from a silicon barrier fit: a numerical check

```python
# Result under test: a silicon barrier fit  barrier = S*work_function + c  gives
#   D    = (1-S)*eps/(S*q*delta)      interface states per eV per area
#   phi0 = Eg - (S*chi + c)/(1-S)     neutrality level above the valence band
# S: slope, c: intercept (eV), delta and eps: layer thickness and permittivity,
# chi: electron affinity (eV), Eg: gap (eV). Depletion charge and image lowering
# are absent from these formulas; their effect is sized below.
# Internally SI units are used, with energies in eV (potentials in V).
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp, trapezoid
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit

q, eps0, hbar, m0 = const.e, const.epsilon_0, const.hbar, const.m_e
slope, intercept = 0.27, -0.52
delta = 0.5e-9
chi, gap = 4.05, 1.12             # rough silicon values at 300 K
temperature = 300.0
kT = const.k * temperature / q
eps_si = 11.7 * eps0
donors = 1e22                     # per m^3
Nc = 2.8e25                       # rough conduction-band density, per m^3
fermi_depth = kT * np.log(Nc / donors)
wf_er = 3.1                       # rough erbium work function, eV


def state_density(s, eps_rel=1.0):
    return (1 - s) * eps_rel * eps0 / (s * q * delta)


def neutrality_level(s, c):
    return gap - (s * chi + c) / (1 - s)


D = state_density(slope)
phi0 = neutrality_level(slope, intercept)
wf_neutral = (chi + intercept) / (1 - slope)
barrier_neutral = wf_neutral - chi
energy_grid = np.linspace(0, gap, 4001)


def state_charge(barrier, density):
    """Charge from Fermi occupation of a uniform band of gap states."""
    occupation = expit((gap - barrier - energy_grid) / kT)
    return -q * density * (trapezoid(occupation, energy_grid) - phi0)


def depletion_charge(barrier):
    bending = max(barrier - fermi_depth - kT, 0.0)
    return np.sqrt(2 * q * eps_si * donors * bending)


def image_lowering(barrier):
    field = depletion_charge(barrier) / eps_si
    return np.sqrt(q * field / (4 * np.pi * eps_si))


def solve_barrier(wf, density, eps_rel=1.0, depletion=False):
    """Barrier from neutrality and Gauss's law, by root search."""
    def mismatch(b):
        charge = state_charge(b, density)
        if depletion:
            charge += depletion_charge(b)
        return wf - chi - b - delta * charge / (eps_rel * eps0)
    return brentq(mismatch, 0.01, 1.11, xtol=1e-13)


# Barriers from the charge balance must lie on the given line.
metals = np.linspace(4.2, 5.2, 11)
ideal = np.array([solve_barrier(w, D) for w in metals])
fit_s, fit_c = np.polyfit(metals, ideal, 1)
assert abs(fit_s - slope) < 1e-4 and abs(fit_c - intercept) < 5e-4
assert abs(D * 1e-4 / 3e13 - 1) < 0.02

# The same slope with another layer permittivity needs another density.
D_oxide = state_density(slope, 3.9)
other = [solve_barrier(w, D_oxide, 3.9) for w in metals]
assert abs(np.polyfit(metals, other, 1)[0] - slope) < 1e-4

# Limits: no states, and very many states.
free = [solve_barrier(w, 0.0) for w in (4.5, 5.0)]
pinned = [solve_barrier(w, 1e4 * D) for w in (4.5, 5.0)]
assert abs((free[1] - free[0]) / 0.5 - 1) < 1e-8
assert max(abs(b - (gap - phi0)) for b in pinned) < 1e-3

# The metal for which the solved state charge vanishes.
wf_zero = brentq(lambda w: state_charge(solve_barrier(w, D), D), 4.2, 5.2)
assert abs(wf_zero - wf_neutral) < 1e-3

# Sensitivity of the neutrality level when the line turns about its centroid.
centroid = metals.mean()
step = 1e-5
turned = [neutrality_level(slope + h, intercept - centroid * h)
          for h in (-step, step)]
sens_centroid = (centroid - wf_neutral) / (1 - slope)
assert abs((turned[1] - turned[0]) / (2 * step) - sens_centroid) < 1e-5
fixed = [neutrality_level(slope + h, intercept) for h in (-step, step)]
sens_fixed = -wf_neutral / (1 - slope)
assert abs((fixed[1] - fixed[0]) / (2 * step) - sens_fixed) < 1e-4

# Erbium contact on the extrapolated line.
barrier_er = slope * wf_er + intercept
assert abs(solve_barrier(wf_er, D) - barrier_er) < 1e-4
charge_er = state_charge(barrier_er, D)
drop_er = wf_er - chi - barrier_er
gap_field_er = drop_er / delta
assert abs(delta * charge_er / eps0 - drop_er) < 1e-3

# Depletion field against integration of the Poisson-Boltzmann equation.
debye = np.sqrt(eps_si * kT / (q * donors))
for b in (barrier_neutral, barrier_er):
    target = (b - fermi_depth) / kT

    def reached(t, y, target=target):
        return y[0] - target
    reached.terminal = True
    path = solve_ivp(lambda t, y: [y[1], -np.expm1(-y[0])], (0, 60),
                     [1e-4, 1e-4], events=reached, rtol=1e-9, atol=1e-12)
    field_numeric = path.y_events[0][0][1] * kT / debye
    assert abs(depletion_charge(b) / eps_si / field_numeric - 1) < 0.01

# Image lowering against the numerical maximum of the curved band edge.
# The conducting plane is taken to lie directly on the silicon. A vacuum layer
# between them weakens the image attraction and, without screening by the
# interface states, turns it into repulsion within about 2 nm of the interface,
# so this lowering is an upper estimate.
field_neutral = depletion_charge(barrier_neutral) / eps_si


def band_drop(x_nm):
    x = x_nm * 1e-9
    return (field_neutral * x - q * donors * x**2 / (2 * eps_si)
            + q / (16 * np.pi * eps_si * x))


top = minimize_scalar(band_drop, bounds=(0.3, 30), method="bounded")
lowering_neutral = image_lowering(barrier_neutral)
assert abs(top.fun / lowering_neutral - 1) < 0.03  # band curvature is small

# Bias of the simple inversion when data contain both neglected effects.
full = np.array([solve_barrier(w, D, depletion=True) for w in metals])
measured = full - np.array([image_lowering(b) for b in full])
bias_s, bias_c = np.polyfit(metals, measured, 1)
phi0_bias = neutrality_level(bias_s, bias_c) - phi0
density_bias = state_density(bias_s) / D - 1
depletion_shift = slope * delta * depletion_charge(barrier_neutral) / eps0
estimated_bias = (depletion_shift + lowering_neutral) / (1 - slope)
assert abs(phi0_bias / estimated_bias - 1) < 0.05  # first-order estimate

# Tunnelling through a literal vacuum gap, for electrons at the band edge.
# Image forces in the gap are left out; they would lower the barrier and raise
# the transmission by orders of magnitude.
height_m, height_s = wf_er - barrier_er, chi


def decay(height):
    return np.sqrt(2 * m0 * q * height) / hbar


action = 2 * delta * quad(
    lambda t: decay(height_m + (height_s - height_m) * t), 0, 1)[0]
closed = (4 * delta / 3 * decay(1.0) * (height_s**1.5 - height_m**1.5)
          / (height_s - height_m))
assert abs(action / closed - 1) < 1e-8
gap_transmission = np.exp(-action)

# Field-emission energy for the two silicon masses met along a cube axis.
E00 = [hbar / 2 * np.sqrt(donors / (m * m0 * eps_si)) for m in (0.19, 0.92)]
assert max(E00) < 0.1 * kT
surface_atoms = 2 / (0.543e-9)**2
width_er = depletion_charge(barrier_er) / (q * donors)


def show(label, value, unit, form=".3f"):
    print(f"{label}: {value:{form}} {unit}".rstrip())


show("Fit slope S", slope, "", ".2f")
show("Fit intercept c", intercept, "eV", ".2f")
show("Layer thickness", delta * 1e9, "nm", ".1f")
show("Electron affinity (rough)", chi, "eV", ".2f")
show("Band gap (rough)", gap, "eV", ".2f")
show("eps0/(q delta)", eps0 / (q * delta) * 1e-4, "/(eV cm2)", ".3e")
show("(1-S)/S", (1 - slope) / slope, "")
show("State density D", D * 1e-4, "/(eV cm2)", ".3e")
show("State density D", D * 1e-18, "/(eV nm2)")
show("D if layer eps_r = 3.9", D_oxide * 1e-4, "/(eV cm2)", ".3e")
show("D if S = 0.25", state_density(0.25) * 1e-4, "/(eV cm2)", ".3e")
show("D if S = 0.29", state_density(0.29) * 1e-4, "/(eV cm2)", ".3e")
show("D*Eg per surface Si atom, (100)", D * gap / surface_atoms, "")
show("S*chi + c", slope * chi + intercept, "eV", ".4f")
show("Neutrality level above Ev", phi0, "eV")
show("Neutrality level below Ec", gap - phi0, "eV")
show("Neutrality level / gap", phi0 / gap, "")
show("Neutral metal work function", wf_neutral, "eV")
show("Slope from charge balance", fit_s, "", ".5f")
show("Intercept from charge balance", fit_c, "eV", ".5f")
show("Mean work function of test metals", centroid, "eV", ".2f")
show("dphi0/dS, turn about mean", sens_centroid, "eV")
show("dphi0/dS, fixed intercept", sens_fixed, "eV")
show("Temperature", temperature, "K", ".0f")
show("kT", kT, "eV", ".4f")
show("Donor density", donors * 1e-6, "/cm3", ".1e")
show("Bulk Ec - EF", fermi_depth, "eV")
show("Neutral metal: depletion shift", depletion_shift, "eV", ".4f")
show("Neutral metal: image lowering", lowering_neutral, "eV", ".4f")
show("phi0 overestimate, simulated", phi0_bias, "eV", ".4f")
show("phi0 overestimate, estimated", estimated_bias, "eV", ".4f")
show("phi0 corrected for both, image part an upper estimate", phi0 - phi0_bias, "eV")
show("D error from both", 100 * density_bias, "%", ".1f")
show("Er work function (rough)", wf_er, "eV", ".1f")
show("Er barrier", barrier_er, "eV")
show("Er: EF above neutrality level", gap - barrier_er - phi0, "eV")
show("Er: state charge / q", charge_er / q * 1e-4, "/cm2", ".3e")
show("Er: layer drop", drop_er, "V")
show("Er: layer field", gap_field_er * 1e-8, "MV/cm", ".1f")
show("Oxide breakdown (rough input)", 10.0, "MV/cm", ".0f")
show("Er: depletion width from charge / (q*donors)", width_er * 1e9, "nm", ".0f")
show("Er: depletion charge / q", width_er * donors * 1e-4, "/cm2", ".2e")
show("Er: peak silicon field",
     depletion_charge(barrier_er) / eps_si * 1e-8, "MV/cm", ".4f")
show("Si breakdown (rough input)", 0.3, "MV/cm", ".1f")
show("Er: image lowering", image_lowering(barrier_er), "eV", ".4f")
show("E00, mass 0.19 m0", E00[0] * 1e3, "meV", ".2f")
show("E00, mass 0.92 m0", E00[1] * 1e3, "meV", ".2f")
show("Er: literal gap transmission without image forces", gap_transmission, "", ".1e")
print("success")
```

It prints:

```
Fit slope S: 0.27
Fit intercept c: -0.52 eV
Layer thickness: 0.5 nm
Electron affinity (rough): 4.05 eV
Band gap (rough): 1.12 eV
eps0/(q delta): 1.105e+13 /(eV cm2)
(1-S)/S: 2.704
State density D: 2.988e+13 /(eV cm2)
State density D: 0.299 /(eV nm2)
D if layer eps_r = 3.9: 1.165e+14 /(eV cm2)
D if S = 0.25: 3.316e+13 /(eV cm2)
D if S = 0.29: 2.706e+13 /(eV cm2)
D*Eg per surface Si atom, (100): 0.049
S*chi + c: 0.5735 eV
Neutrality level above Ev: 0.334 eV
Neutrality level below Ec: 0.786 eV
Neutrality level / gap: 0.299
Neutral metal work function: 4.836 eV
Slope from charge balance: 0.27000
Intercept from charge balance: -0.52001 eV
Mean work function of test metals: 4.70 eV
dphi0/dS, turn about mean: -0.186 eV
dphi0/dS, fixed intercept: -6.624 eV
Temperature: 300 K
kT: 0.0259 eV
Donor density: 1.0e+16 /cm3
Bulk Ec - EF: 0.205 eV
Neutral metal: depletion shift: 0.0065 eV
Neutral metal: image lowering: 0.0226 eV
phi0 overestimate, simulated: 0.0394 eV
phi0 overestimate, estimated: 0.0399 eV
phi0 corrected for both, image part an upper estimate: 0.295 eV
D error from both: 2.4 %
Er work function (rough): 3.1 eV
Er barrier: 0.317 eV
Er: EF above neutrality level: 0.469 eV
Er: state charge / q: -1.400e+13 /cm2
Er: layer drop: -1.267 V
Er: layer field: -25.3 MV/cm
Oxide breakdown (rough input): 10 MV/cm
Er: depletion width from charge / (q*donors): 105 nm
Er: depletion charge / q: 1.05e+11 /cm2
Er: peak silicon field: 0.0163 MV/cm
Si breakdown (rough input): 0.3 MV/cm
Er: image lowering: 0.0142 eV
E00, mass 0.19 m0: 1.25 meV
E00, mass 0.92 m0: 0.57 meV
Er: literal gap transmission without image forces: 7.8e-05
success
```
